# Particle size and number density versus depth in internal oxidation: verification in Python

```python
# Result under test: behind a parabolic internal-oxidation front, with
# precipitate spacing L = alpha*D_B/v, the particle radius is proportional to
# depth and the number density to depth**(-3).
# Symbols: depth = front depth, v = front speed = K/depth, D_O and D_B =
# diffusivities of oxygen and solute, N_O = surface oxygen fraction, N_B =
# solute fraction, nu = oxygen atoms per solute atom in the oxide,
# E = precipitated solute / original solute, f = oxide volume fraction.
import numpy as np
from scipy.constants import R
from scipy.optimize import brentq
from scipy.special import erf, erfcx


def enrichment(u):
    return 1.0 / (np.sqrt(np.pi) * u * erfcx(u))


def quasi_steady_K(K_bare, D_B):
    """Rate constant when oxygen storage in the zone is neglected."""
    def balance(K):
        return K * enrichment(np.sqrt(K / (2 * D_B))) - K_bare
    return brentq(balance, 1e-6 * K_bare, K_bare, xtol=1e-14 * K_bare)


def full_K(oxygen_ratio, D_O, D_B):
    """Rate constant with oxygen storage; oxygen_ratio = N_O/(nu*N_B)."""
    def balance(g):
        return (np.sqrt(np.pi) * g * np.exp(g * g) * erf(g)
                * enrichment(g * np.sqrt(D_O / D_B)) - oxygen_ratio)
    g = brentq(balance, 1e-6, 2.0, xtol=1e-14)
    return 2 * g * g * D_O


# ---- Test 1: two diffusing species with instant reaction on a fixed grid.
# Unit cell width, D_O = 1; concentrations are scaled by the original solute.
def reaction_diffusion(oxygen_ratio, D_B, last_cell, size):
    oxygen = np.zeros(size)
    oxygen[0] = oxygen_ratio
    solute = np.ones(size)
    solute[0] = 0.0
    oxide = np.zeros(size)
    dt = 0.4
    step, cell, times = 0, 1, [0.0]
    while cell <= last_cell:
        oxygen[1:-1] += dt * (oxygen[2:] - 2 * oxygen[1:-1] + oxygen[:-2])
        solute[1:-1] += dt * D_B * (solute[2:] - 2 * solute[1:-1]
                                    + solute[:-2])
        reacted = np.minimum(oxygen, solute)
        oxygen -= reacted
        solute -= reacted
        oxide += reacted
        step += 1
        if oxygen[cell] > 0:
            times.append(step * dt)
            cell += 1
    return np.array(times), oxide


ratio_test, DB_test, alpha_test, f0_test = 0.2, 0.04, 0.1, 0.02
times, oxide = reaction_diffusion(ratio_test, DB_test, 110, 280)
cells = np.arange(30, 96)
depth_sim = cells + 0.5          # a cell is used up when its far face is passed
half = 5
v_sim = 2 * half / (times[cells + half] - times[cells - half])
E_sim = oxide[cells]
L_sim = alpha_test * DB_test / v_sim
n_sim = L_sim**-3
r_sim = (3 * f0_test * E_sim / (4 * np.pi) * L_sim**3) ** (1 / 3)


def log_slope(y):
    return np.polyfit(np.log(depth_sim), np.log(y), 1)[0]


slope_r, slope_n, slope_E = map(log_slope, (r_sim, n_sim, E_sim))
K_sim = np.mean(v_sim * depth_sim)
K_theory = full_K(ratio_test, 1.0, DB_test)
E_theory = enrichment(np.sqrt(K_theory / (2 * DB_test)))
r_per_depth = (alpha_test * DB_test / K_theory
               * (3 * f0_test * E_theory / (4 * np.pi)) ** (1 / 3))
# Tolerances cover errors of order one cell width over the front depth
# and over the solute depletion length.
assert abs(slope_r - 1) < 0.04
assert abs(slope_n + 3) < 0.12
assert abs(slope_E) < 0.04
assert abs(K_sim / K_theory - 1) < 0.04
assert abs(np.mean(E_sim) / E_theory - 1) < 0.04
assert abs(np.mean(r_sim / depth_sim) / r_per_depth - 1) < 0.05


# ---- Test 2: planes form where solute at the moving front recovers to a
# threshold; each plane then holds the solute concentration at zero.
# Unit cell width and D_B = 1. The starting profile is that of a plane which
# has just formed: solute stands at the threshold there and rises ahead.
def precipitate_planes(front, start, end, first_length, window, threshold):
    x = np.arange(end + window + 10)
    c = 1 - (1 - threshold) * np.exp(-np.maximum(x - start, 0) / first_length)
    c[start] = 0.0
    last, planes, step = start, [start], 0
    dt = 0.4
    while True:
        w = c[last:last + window]
        w[1:-1] += dt * (w[2:] - 2 * w[1:-1] + w[:-2])
        step += 1
        z = front(step * dt)
        if z >= end:
            return np.array(planes, dtype=float)
        i = int(z)
        at_front = c[i] + (z - i) * (c[i + 1] - c[i])
        nearest = int(z + 0.5)
        if nearest > last and at_front >= threshold:
            last = nearest
            c[last] = 0.0
            planes.append(last)


threshold = 0.5
lengths = (30, 60)               # D_B/v in cells
alpha_constant, gap_middle, gap_later = [], [], []
for length in lengths:
    planes = precipitate_planes(lambda t: 10 + t / length, 10,
                                10 + 30 * length, length, 12 * length,
                                threshold)
    gaps = np.diff(planes)
    third = len(gaps) // 3       # the first third holds the transient
    gap_middle.append(gaps[third:2 * third].mean())
    gap_later.append(gaps[2 * third:].mean())
    # constant speed: no growth of spacing with depth, to about one cell
    assert abs(gap_later[-1] - gap_middle[-1]) < 1.5
    alpha_constant.append(gaps[third:].mean() / length)
# plane positions are rounded to whole cells, hence a few per cent
assert abs(alpha_constant[0] / alpha_constant[1] - 1) < 0.04

K_planes, z_start = 40.0, 1200
planes = precipitate_planes(lambda t: (z_start**2 + 2 * K_planes * t) ** 0.5,
                            z_start, 2600, z_start / K_planes, 800, threshold)
planes = planes[planes >= 1500]


def spacing_over_depth(z):
    q = (z[-1] / z[0]) ** (1 / (len(z) - 1))
    return 2 * (q - 1) / (q + 1)


mid = len(planes) // 2
b_shallow = spacing_over_depth(planes[:mid + 1])
b_deep = spacing_over_depth(planes[mid:])
b_all = spacing_over_depth(planes)
alpha_parabolic = b_all * K_planes
assert abs(b_shallow / b_deep - 1) < 0.05
# the local law holds up to corrections of a few times D_B/K = 0.025
assert abs(alpha_parabolic / alpha_constant[1] - 1) < 0.08
count_sum = np.sum(np.diff(planes) ** -2.0)
count_formula = (planes[0]**-2 - planes[-1]**-2) / (2 * b_all**3)
assert abs(count_sum / count_formula - 1) < 0.05

# ---- Worked example: round values, rough regime of dilute Cu-Al.
T = 1173.0                       # K
N_O, N_B, nu = 3e-5, 0.01, 1.5
D_O, D_B = 1e-5, 1e-9            # cm2/s
alpha = 0.1                      # chosen spacing constant
V_ox, V_m = 12.8, 7.1            # cm3 per mol solute in oxide, per mol alloy
K_bare = N_O * D_O / (nu * N_B)
K = quasi_steady_K(K_bare, D_B)
u = np.sqrt(K / (2 * D_B))
E = enrichment(u)
f = E * N_B * V_ox / V_m
b = alpha * D_B / K
shape = (3 * f / (4 * np.pi)) ** (1 / 3)

print("TESTS")
print(f"radius exponent, simulated: {slope_r:.3f}")
print(f"density exponent, simulated: {slope_n:.3f}")
print(f"oxide-fraction exponent, simulated: {slope_E:.3f}")
print(f"K simulated / theory: {K_sim / K_theory:.3f}")
print(f"E simulated, theory: {np.mean(E_sim):.3f}, {E_theory:.3f}")
print(f"threshold (fraction of bulk solute): {threshold:.2f}")
for length, a, g1, g2 in zip(lengths, alpha_constant, gap_middle, gap_later):
    print(f"constant speed, D_B/v = {length} cells: alpha = {a:.3f}, "
          f"mean gap {g1:.2f} then {g2:.2f} cells")
print(f"alpha, parabolic front: {alpha_parabolic:.3f}")
print(f"L/depth, shallow half: {b_shallow:.5f}")
print(f"L/depth, deep half: {b_deep:.5f}")
print(f"particle count, sum / formula: {count_sum / count_formula:.3f}")
print("EXAMPLE INPUTS")
print(f"T = {T:.0f} K")
print(f"N_O = {N_O:.1e}, N_B = {N_B:.3f}, nu = {nu:.1f}")
print(f"D_O = {D_O:.1e} cm2/s, D_B = {D_B:.1e} cm2/s")
print(f"alpha = {alpha:.2f}")
print(f"V_ox = {V_ox:.1f} cm3/mol, V_m = {V_m:.1f} cm3/mol")
print("EXAMPLE RESULTS")
print(f"K with E = 1: {K_bare:.3e} cm2/s")
print(f"K self-consistent: {K:.3e} cm2/s")
print(f"u = {u:.3f}, E = {E:.4f}")
print(f"oxide volume fraction f = {f:.5f}")
print(f"L/depth = {b:.5f}")
print(f"r/L = {shape:.4f}")
print(f"r/depth = {1000 * b * shape:.4f} nm per um")
for depth_um in (20, 50, 100, 200):
    depth_cm = depth_um * 1e-4
    hours = depth_cm**2 / (2 * K) / 3600
    L_nm = b * depth_um * 1000
    density = (b * depth_cm) ** -3
    print(f"depth {depth_um} um: t = {hours:.3f} h, L = {L_nm:.1f} nm, "
          f"r = {shape * L_nm:.2f} nm, n = {density:.3e} cm^-3")
z1, z2 = 20e-4, 200e-4
areal = (z1**-2 - z2**-2) / (2 * b**3)
print(f"particles from 20 to 200 um: {areal:.3e} cm^-2")

print("NEGLECTED OR SMALL EFFECTS")
f_plain = N_B * V_ox / V_m
r_plain = alpha * D_B / K_bare * (3 * f_plain / (4 * np.pi)) ** (1 / 3)
print(f"enrichment raises r by {100 * (b * shape / r_plain - 1):.2f} %")
K_storage = full_K(N_O / (nu * N_B), D_O, D_B)
print(f"oxygen storage changes K by {100 * (K_storage / K - 1):.3f} %")
print(f"speed change over one spacing: {100 * b:.2f} %")
# time constant L^3/(4 pi D_B r) for uptake of dissolved solute by the
# particles, divided by passage time L/v
drain = alpha / (4 * np.pi * shape)
print(f"solute uptake time / front passage time: {drain:.3f}")
swelling = E * N_B * (V_ox - V_m) / V_m
print(f"volume swelling: {100 * swelling:.2f} %")
r_min_nm = 1.0
print(f"assumed smallest particle radius: {r_min_nm:.1f} nm")
print(f"linear law reaches this radius at depth: "
      f"{r_min_nm / (1000 * b * shape):.2f} um")
# Coarsening bound at 20 um during the whole exposure to 200 um: steady
# diffusion driven by the full capillary excess N_res*2*gamma*V_ox/(r R T).
# N_res is held constant here, although it rises where less oxygen is dissolved.
gamma, N_res = 1.0, 1e-9         # J/m2, residual solute fraction (assumed)
exposure = z2**2 / (2 * K)       # s
r20 = b * shape * 20e-6          # m
cube_change = (6 * gamma * (V_ox * 1e-6)**2 * N_res * D_B * 1e-4 * exposure
               / (V_m * 1e-6 * R * T))
radius_change = (1 + cube_change / r20**3) ** (1 / 3) - 1
N_res_limit = N_res * (1.1**3 - 1) * r20**3 / cube_change
print(f"assumed interface energy: {gamma:.1f} J/m2")
print(f"assumed residual solute fraction, held constant: {N_res:.1e}")
print(f"coarsening bound on r at 20 um: {100 * radius_change:.4f} %")
print(f"residual fraction for a 10 % change: {N_res_limit:.2e}")
print("all assertions hold")
```

Running it gives:

```
TESTS
radius exponent, simulated: 1.009
density exponent, simulated: -3.026
oxide-fraction exponent, simulated: -0.000
K simulated / theory: 1.008
E simulated, theory: 1.187, 1.187
threshold (fraction of bulk solute): 0.50
constant speed, D_B/v = 30 cells: alpha = 1.233, mean gap 37.00 then 37.00 cells
constant speed, D_B/v = 60 cells: alpha = 1.233, mean gap 74.00 then 74.00 cells
alpha, parabolic front: 1.207
L/depth, shallow half: 0.03025
L/depth, deep half: 0.03011
particle count, sum / formula: 0.998
EXAMPLE INPUTS
T = 1173 K
N_O = 3.0e-05, N_B = 0.010, nu = 1.5
D_O = 1.0e-05 cm2/s, D_B = 1.0e-09 cm2/s
alpha = 0.10
V_ox = 12.8 cm3/mol, V_m = 7.1 cm3/mol
EXAMPLE RESULTS
K with E = 1: 2.000e-08 cm2/s
K self-consistent: 1.908e-08 cm2/s
u = 3.089, E = 1.0480
oxide volume fraction f = 0.01889
L/depth = 0.00524
r/L = 0.1652
r/depth = 0.8657 nm per um
depth 20 um: t = 0.029 h, L = 104.8 nm, r = 17.31 nm, n = 8.689e+14 cm^-3
depth 50 um: t = 0.182 h, L = 262.0 nm, r = 43.29 nm, n = 5.561e+13 cm^-3
depth 100 um: t = 0.728 h, L = 524.0 nm, r = 86.57 nm, n = 6.951e+12 cm^-3
depth 200 um: t = 2.911 h, L = 1048.0 nm, r = 173.15 nm, n = 8.689e+11 cm^-3
particles from 20 to 200 um: 8.602e+11 cm^-2
NEGLECTED OR SMALL EFFECTS
enrichment raises r by 6.45 %
oxygen storage changes K by -0.066 %
speed change over one spacing: 0.52 %
solute uptake time / front passage time: 0.048
volume swelling: 0.84 %
assumed smallest particle radius: 1.0 nm
linear law reaches this radius at depth: 1.16 um
assumed interface energy: 1.0 J/m2
assumed residual solute fraction, held constant: 1.0e-09
coarsening bound on r at 20 um: 0.0954 %
residual fraction for a 10 % change: 1.15e-07
all assertions hold
```
